# Diffuse metal film in a perpendicular field: the complex Fuchs formula: a program that tests the result

```python
"""Diffuse free-electron film in a perpendicular magnetic field.

Result under test: J_x - i J_y = sigma (E_x - i E_y), where sigma is the Fuchs
film conductivity with 1/tau replaced everywhere by 1/tau + i omega_c.
Carriers have charge -e, B is along +z, omega_c = e B / m.
  d thickness, l bulk mean free path, kF Fermi wavevector
  kappa = d/l, beta = e B d/(hbar kF), s = kappa + i beta
  sigma = [n e^2 d/(hbar kF)] S(s);  Q = 1/S
  sigma_xx = Re sigma, sigma_xy = Im sigma, sigma_yx = -Im sigma
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import chebyshev as cheb
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import e, hbar, m_e, k as k_B, pi

mp.mp.dps = 30


def S_closed(s):
    """Reduced film conductivity through exponential integrals."""
    s = mp.mpmathify(s)
    bracket = mp.mpf(1) / 4 - mp.expint(3, s) + mp.expint(5, s)
    return 1 / s - 3 * bracket / (2 * s**2)


def Q_closed(s):
    return 1 / S_closed(s)


def Q_derivative(kappa, order):
    return float(mp.re(mp.diff(Q_closed, mp.mpf(kappa), order)))


def S_fuchs_integral(s):
    """Literal Fuchs integral, with u = |cos(theta)| = 1/t."""
    def integrand(u):
        return (u - u**3) * (1 - np.exp(-s / u))
    re = quad(lambda u: integrand(u).real, 0, 1, limit=400)[0]
    im = quad(lambda u: integrand(u).imag, 0, 1, limit=400)[0]
    return (1 - 1.5 * (re + 1j * im) / s) / s


def W(t):
    """Angular weight of electrons that met no wall during time t d/vF."""
    return 2/3 - t/4 if t < 1 else 1/(2*t) - 1/(12*t**3)


def S_time_integral(kappa, beta):
    """Real integrals over the time since the last wall collision."""
    def integral(rotation):
        total = 0.0
        for a, b in ((0, 1), (1, 10), (10, 45 / kappa)):
            total += quad(lambda t: np.exp(-kappa*t) * rotation(beta*t)
                          * W(t), a, b, epsabs=1e-12, epsrel=1e-11,
                          limit=500)[0]
        return 1.5 * total
    return integral(np.cos) - 1j * integral(np.sin)


def boltzmann_tensor(kappa, beta, n_z=30, n_phi=5, n_mu=30):
    """Real Boltzmann equation solved by collocation in z and phi.

    Electrons with v_z > 0 start from z = 0 with zero deviation; those with
    v_z < 0 are their mirror images and give the same thickness average.
    """
    y = cheb.chebpts2(n_z)
    vander = cheb.chebvander(y, n_z - 1)
    slope = np.column_stack([cheb.chebval(y, cheb.chebder(row))
                             for row in np.eye(n_z)])
    D_z = 2 * slope @ np.linalg.inv(vander)
    moments = np.array([0 if j % 2 else 1 / (1 - j**2)
                        for j in range(n_z)], float)
    w_z = np.linalg.solve(vander.T, moments)
    phi = 2 * pi * np.arange(n_phi) / n_phi
    modes = np.fft.fftfreq(n_phi, 1 / n_phi)
    D_phi = np.fft.ifft(1j * modes[:, None]
                        * np.fft.fft(np.eye(n_phi), axis=0), axis=0).real
    nodes, weights = np.polynomial.legendre.leggauss(n_mu)
    tensor, worst_charge = np.zeros((2, 2)), 0.0
    for mu, w_mu in zip((nodes + 1) / 2, weights / 2):
        direction = np.sqrt(1 - mu**2) * np.array([np.cos(phi), np.sin(phi)])
        A = (mu * np.kron(D_z, np.eye(n_phi))
             + beta * np.kron(np.eye(n_z), D_phi)
             + kappa * np.eye(n_z * n_phi))
        rhs = np.tile(direction.T, (n_z, 1))
        A[:n_phi] = np.eye(n_phi, n_z * n_phi)
        rhs[:n_phi] = 0
        u = np.linalg.solve(A, rhs).reshape(n_z, n_phi, 2)
        worst_charge = max(worst_charge, np.abs(u.mean(axis=1)).max())
        tensor += 3 * w_mu * np.einsum('z,ip,zpj->ij', w_z, direction,
                                       u) / n_phi
    return tensor, worst_charge


# Full tensor and neutrality from the Boltzmann equation itself
worst_tensor = 0.0
for kappa, beta in ((0.5, 3.0), (1.0, 0.4), (2.0, 5.0)):
    S = complex(S_closed(kappa + 1j * beta))
    formula = np.array([[S.real, S.imag], [-S.imag, S.real]])
    numerical, charge = boltzmann_tensor(kappa, beta)
    worst_tensor = max(worst_tensor, np.abs(numerical - formula).max())
    assert charge < 1e-9
    # Keeping sigma_0 real while only d/l is made complex must fail
    half_replaced = S * (kappa + 1j * beta) / kappa
    assert abs(half_replaced - (numerical[0, 0] + 1j*numerical[0, 1])) > 0.05
    # Inverting the numerical tensor gives resistivity and Hall response
    rho = np.linalg.inv(numerical)
    assert abs(rho[0, 0] - (1 / S).real) < 2e-3
    assert abs(rho[1, 0] + (1 / S).imag) < 2e-3
assert worst_tensor < 2e-4

# Fuchs integral, closed form and time integral
for t in (0.5, 3.0):
    direct = quad(lambda u: (1 - u**2) * (1 - u*t), 0, min(1, 1/t))[0]
    assert abs(direct - W(t)) < 1e-12
worst_S = 0.0
for kappa, beta in ((0.5, 0.0), (0.5, 3.0), (2.0, 5.0)):
    S = complex(S_closed(kappa + 1j * beta))
    worst_S = max(worst_S, abs(S_fuchs_integral(kappa + 1j*beta) - S),
                  abs(S_time_integral(kappa, beta) - S))
assert worst_S < 1e-7

# Weak-field laws against the real time integrals
for kappa in (0.5, 3.0):
    small = 0.02
    Q0 = 1 / S_time_integral(kappa, 0.0)
    Qb = 1 / S_time_integral(kappa, small)
    assert abs(Qb.imag / small - Q_derivative(kappa, 1)) < 1e-3
    curvature = -Q_derivative(kappa, 2) / 2
    assert abs((Qb - Q0).real / small**2 - curvature) < 0.01*abs(curvature)

# Sign change of weak-field magnetoresistance = extremum of Hall coefficient
grid = np.geomspace(0.01, 20, 40)
signs = np.sign([Q_derivative(x, 2) for x in grid])
assert np.count_nonzero(np.diff(signs)) == 1 and signs[0] < 0 < signs[-1]
kappa_turn = brentq(lambda x: Q_derivative(x, 2), 0.01, 20, xtol=1e-8)
hall_min = Q_derivative(kappa_turn, 1)
assert all(Q_derivative(x, 1) > hall_min for x in grid)

# Strong-field plateau and leading oscillation
kappa_clean = 0.1
plateau = 1 + 3 / (8 * kappa_clean)
strong = Q_closed(mp.mpc(kappa_clean, 2000))
assert abs(float(strong.real) / kappa_clean - plateau) < 1e-4
for half_turns in (100, 101):
    beta = half_turns * pi
    wave = float(Q_closed(mp.mpc(kappa_clean, beta)).real) \
        - kappa_clean - 3/8
    predicted = 3 * np.exp(-kappa_clean) * np.cos(beta) / beta**2
    assert abs(wave / predicted - 1) < 0.02

# Copper film: rough inputs
a_lattice, rho0, d, B, T, current = 0.361e-9, 1.7e-8, 20e-9, 10.0, 300.0, 1e-3
n = 4 / a_lattice**3
kF = (3 * pi**2 * n)**(1/3)
vF = hbar * kF / m_e
EF = (hbar * kF)**2 / (2 * m_e)
mfp = hbar * kF / (n * e**2 * rho0)
tau = mfp / vF
kappa, beta = d / mfp, e * B * d / (hbar * kF)
omega_tau = beta / kappa
scale = n * e**2 * d / (hbar * kF)
sigma = scale * complex(S_closed(kappa + 1j * beta))
rho_xx, rho_yx = (1 / sigma).real, -(1 / sigma).imag
rho_zero = 1 / (scale * float(S_closed(kappa)))
mr_film = rho_xx / rho_zero - 1
R_bulk, R_film = -1 / (n * e), rho_yx / B

# Neglected effects
grain, reflection, spread = d, 0.25, 0.3
alpha = mfp / grain * reflection / (1 - reflection)
grain_factor = 1 / (3 * quad(lambda u: u**3 / (u + alpha), 0, 1)[0])
groups = np.array([1 - spread, 1 + spread])
two_group = np.mean(groups / (1 + 1j * omega_tau * groups))
mr_groups = (1 / two_group).real - 1
hall_groups = (1 / two_group).imag / omega_tau

print(f"Largest tensor error, Boltzmann solution: {worst_tensor:.1e}")
print(f"Largest error of S, two integral routes: {worst_S:.1e}")
print("COPPER FILM, rough inputs")
print(f"Lattice constant: {a_lattice*1e9:.3f} nm")
print(f"Bulk resistivity: {rho0*1e8:.2f} uOhm cm")
print(f"Thickness: {d*1e9:.0f} nm; field: {B:.0f} T; T: {T:.0f} K")
print(f"Electron density n: {n:.3e} m^-3")
print(f"Fermi wavevector: {kF*1e-9:.2f} nm^-1")
print(f"Fermi velocity: {vF:.3e} m/s; Fermi energy: {EF/e:.2f} eV")
print(f"Mean free path: {mfp*1e9:.1f} nm; tau: {tau*1e15:.1f} fs")
print(f"Cyclotron radius vF/omega_c: {vF*m_e/(e*B)*1e9:.0f} nm")
print(f"kappa: {kappa:.4f}; beta: {beta:.5f}; omega_c tau: {omega_tau:.5f}")
print(f"Prefactor n e^2 d/(hbar kF): {scale:.4e} S/m")
print(f"sigma_xx: {sigma.real:.4e} S/m; sigma_xy: {sigma.imag:.4e} S/m")
print(f"Film resistivity at B=0: {rho_zero*1e8:.4f} uOhm cm")
print(f"Film/bulk resistivity at B=0: {rho_zero/rho0:.4f}")
print(f"rho_xx: {rho_xx*1e8:.4f} uOhm cm; rho_yx: {rho_yx*1e8:.5f} uOhm cm")
print(f"Film magnetoresistance: {mr_film*1e6:.1f} ppm")
print(f"Hall coefficient, bulk: {R_bulk:.4e} m^3/C")
print(f"Hall coefficient, film: {R_film:.4e} m^3/C")
print(f"Hall ratio film/bulk: {R_film/R_bulk:.4f}")
print(f"Hall voltage at {current*1e3:.0f} mA: {rho_yx*current/d*1e6:.2f} uV")
print(f"Oscillation period in B: {2*pi*hbar*kF/(e*d):.0f} T")
print("NEGLECTED EFFECTS, copper film")
print(f"Grain size: {grain*1e9:.0f} nm; reflection: {reflection:.2f}")
print(f"Grain parameter alpha: {alpha:.3f}")
print(f"Bulk resistivity factor from grains: {grain_factor:.3f}")
print(f"Two-group relative spread of tau: {spread:.2f}")
print(f"Two-group bulk magnetoresistance: {mr_groups*1e6:.1f} ppm")
print(f"Two-group bulk Hall ratio: {hall_groups:.4f}")
print(f"Approximate number of subbands, kF d/pi: {kF*d/pi:.0f}")
print(f"Approximate subband spacing at EF: {pi*hbar*vF/d/e*1e3:.0f} meV")
print(f"Bulk level width hbar/tau: {hbar/tau/e*1e3:.1f} meV")
print(f"Landau spacing: {hbar*e*B/m_e/e*1e3:.2f} meV")
print(f"kT: {k_B*T/e*1e3:.1f} meV; kT/EF: {k_B*T/EF:.4f}")
print("WEAK-FIELD HALL RATIO AGAINST THICKNESS")
for x in (0.01, 0.1, 0.5, 1.0, 2.0, 10.0):
    print(f"kappa {x:5.2f}: R_H/R_0 = {Q_derivative(x, 1):.4f}")
print(f"Magnetoresistance changes sign at kappa: {kappa_turn:.4f}")
print(f"Minimum Hall ratio there: {hall_min:.4f}")
print(f"CLEAN MODEL FILM, kappa = {kappa_clean}")
print(f"beta  0.0: rho_xx/rho0 = "
      f"{float(Q_closed(kappa_clean))/kappa_clean:.4f}")
for b in (0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    q = complex(Q_closed(mp.mpc(kappa_clean, b)))
    print(f"beta {b:4.1f}: rho_xx/rho0 = {q.real/kappa_clean:.4f}, "
          f"R_H/R_0 = {q.imag/b:.4f}")
print(f"Strong-field limit of rho_xx/rho0: {plateau:.4f}")
print("tests ok")
```

It prints:

```
Largest tensor error, Boltzmann solution: 2.1e-05
Largest error of S, two integral routes: 1.5e-13
COPPER FILM, rough inputs
Lattice constant: 0.361 nm
Bulk resistivity: 1.70 uOhm cm
Thickness: 20 nm; field: 10 T; T: 300 K
Electron density n: 8.502e+28 m^-3
Fermi wavevector: 13.60 nm^-1
Fermi velocity: 1.575e+06 m/s; Fermi energy: 7.05 eV
Mean free path: 38.7 nm; tau: 24.6 fs
Cyclotron radius vF/omega_c: 895 nm
kappa: 0.5173; beta: 0.02234; omega_c tau: 0.04318
Prefactor n e^2 d/(hbar kF): 3.0427e+07 S/m
sigma_xx: 3.1151e+07 S/m; sigma_xy: -7.4452e+05 S/m
Film resistivity at B=0: 3.2081 uOhm cm
Film/bulk resistivity at B=0: 1.8871
rho_xx: 3.2084 uOhm cm; rho_yx: -0.07668 uOhm cm
Film magnetoresistance: 69.7 ppm
Hall coefficient, bulk: -7.3409e-11 m^3/C
Hall coefficient, film: -7.6682e-11 m^3/C
Hall ratio film/bulk: 1.0446
Hall voltage at 1 mA: -38.34 uV
Oscillation period in B: 2813 T
NEGLECTED EFFECTS, copper film
Grain size: 20 nm; reflection: 0.25
Grain parameter alpha: 0.644
Bulk resistivity factor from grains: 1.897
Two-group relative spread of tau: 0.30
Two-group bulk magnetoresistance: 152.5 ppm
Two-group bulk Hall ratio: 1.0899
Approximate number of subbands, kF d/pi: 87
Approximate subband spacing at EF: 163 meV
Bulk level width hbar/tau: 26.8 meV
Landau spacing: 1.16 meV
kT: 25.9 meV; kT/EF: 0.0037
WEAK-FIELD HALL RATIO AGAINST THICKNESS
kappa  0.01: R_H/R_0 = 5.2258
kappa  0.10: R_H/R_0 = 1.6114
kappa  0.50: R_H/R_0 = 1.0496
kappa  1.00: R_H/R_0 = 0.9865
kappa  2.00: R_H/R_0 = 0.9792
kappa 10.00: R_H/R_0 = 0.9985
Magnetoresistance changes sign at kappa: 1.5868
Minimum Hall ratio there: 0.9777
CLEAN MODEL FILM, kappa = 0.1
beta  0.0: rho_xx/rho0 = 4.7817
beta  0.1: rho_xx/rho0 = 5.0136, R_H/R_0 = 1.4879
beta  0.5: rho_xx/rho0 = 6.0917, R_H/R_0 = 1.0998
beta  1.0: rho_xx/rho0 = 6.4726, R_H/R_0 = 0.9763
beta  2.0: rho_xx/rho0 = 5.8235, R_H/R_0 = 0.9307
beta  5.0: rho_xx/rho0 = 4.3138, R_H/R_0 = 1.0023
beta 10.0: rho_xx/rho0 = 4.5367, R_H/R_0 = 0.9983
beta 20.0: rho_xx/rho0 = 4.7948, R_H/R_0 = 0.9994
Strong-field limit of rho_xx/rho0: 4.7500
tests ok
```
